## Appendix: Grain-boundary sliding in a silicon nitride ceramic with a glassy silica film

### Problem

A model ceramic of this type has isotropic grains with assumed unrelaxed Young's modulus $E_U$ = 300 GPa and assumed Poisson ratio $\nu$ = 0.25. The boundary film has width $w$ = 1 nm and assumed Newtonian viscosity $\eta$ = 10⁹ Pa s. Find the relaxed moduli $G_R$ and $E_R$, and the stress relaxation time $\tau$ at fixed shear strain for grain diameters $d$ = 1000 nm and 2000 nm.

**Premises.** Grains are equal spheres of radius $R=d/2$, and the energy density of the aggregate is that of a sphere. Grain centres and normal boundary displacements follow the uniform macroscopic strain. Each surface element faces the mirror element of a neighbour across a film of fixed width. Strains are small; inertia and the film's volume are neglected.

### Solution

**Grain displacement.** Let $e$ be a traceless symmetric strain, $\mathbf v=e\mathbf x$ and $q=\mathbf x\cdot e\mathbf x$. Take

$$\mathbf u=[1-(1-\kappa)b]\,\mathbf v+\frac{b}{R^2}\left(r^2\mathbf v-\kappa q\,\mathbf x\right).$$

Equilibrium, $\nabla(\nabla\cdot\mathbf u)/(1-2\nu)+\nabla^2\mathbf u=0$, requires

$$\frac{2(2-5\kappa)}{1-2\nu}+10-4\kappa=0,\qquad \kappa=\frac{7-10\nu}{7-4\nu}.$$

For $-1<\nu<1/2$, $\kappa>0$. At $r=R$, with outward normal $\mathbf n$ and subscript $t$ for the tangential part, Hooke's law gives displacements and tractions

$$u_n=R\,\mathbf n\cdot e\mathbf n,\qquad \mathbf u_t=R(1+\kappa b)(e\mathbf n)_t,$$

$$T_n=G_U[2-3(1-\kappa)b]\,\mathbf n\cdot e\mathbf n,\qquad \mathbf T_t=2G_U(1+b)(e\mathbf n)_t.$$

Thus $b$ changes the tangential displacement and leaves the normal one fixed.

**Energy minimum.** The surface averages of $(\mathbf n\cdot e\mathbf n)^2$ and $|(e\mathbf n)_t|^2$ are $2e{:}e/15$ and $e{:}e/5$. Half the surface work, divided by the grain volume, is

$$\frac{W}{V}=G_U\,e{:}e\left[1+\frac{3\kappa}{5}(2b+b^2)\right].$$

The minimum lies at $b=-1$, where the shear traction vanishes. Since $W/V=G\,e{:}e$ defines the shear modulus,

$$\frac{G_R}{G_U}=1-\frac{3\kappa}{5}=\frac{2(7+5\nu)}{5(7-4\nu)}.$$

Uniform dilation produces no shear traction, so $K$ is unchanged. For an isotropic aggregate, $E^{-1}=G^{-1}/3+K^{-1}/9$ then yields

$$\frac{E_R}{E_U}=\frac{7+5\nu}{2(7+\nu-5\nu^2)}.$$

**Relaxation time.** Mirror symmetry makes the neighbour's tangential displacement relative to the grain $-2\kappa bR(e\mathbf n)_t$. Equating the film's viscous traction to $\mathbf T_t$ gives

$$2G_U(1+b)=-\frac{\eta\kappa d}{w}\frac{db}{dt},\qquad \tau=\frac{\kappa\eta d}{2G_Uw}.$$

The tractions are linear in $b$, so they relax exponentially with this $\tau$.

**Numbers.** 

- $G_U=E_U/[2(1+\nu)]$ = 300 GPa/[2(1 + 0.25)] = 120 GPa.
- $G_R$ = 0.550 × 120 GPa = 66.0 GPa.
- $E_R$ = 0.595 × 300 GPa = 178 GPa.
- With $\kappa$ = 0.750, the smaller grains have $\tau$ = 0.750 × (10⁹ Pa s)(1000 nm)/[2(1.20 × 10¹¹ Pa)(1 nm)] = 3.12 s.
- The larger grains have $\tau$ = 6.25 s.

Both grain sizes have the same relaxed moduli, because $d$ cancels from the modulus ratios; $\tau$ is proportional to $d$.